# Mean Distance from the Wall in a Triangular Well

## Why the distance matters

In a silicon transistor the gate field pulls electrons against the oxide. They do not lie in the interface plane: their charge is spread over a layer beside it, and the mean distance $\langle z\rangle$ of that layer enters the device voltage.

To see how, let the channel hold $N$ electrons per area with normalized density $\psi^2(z)$, where $z$ is the distance from the oxide. At depth $z$, the field due to the channel charge comes from the electrons lying deeper, and has size $(eN/\varepsilon)\int_z^\infty \psi^2(z')\,dz'$. Its integral over $z$ is a voltage:

$$
\frac{eN}{\varepsilon}\int_0^\infty\! dz\int_z^\infty\! dz'\,\psi^2(z')
=\frac{eN}{\varepsilon}\int_0^\infty\! dz'\,\psi^2(z')\int_0^{z'}\! dz
=\frac{eN}{\varepsilon}\langle z\rangle .
$$

An error in $\langle z\rangle$ is therefore an equal relative error in this voltage.

Suppose that the energy $E$ of the confined motion is known and the force $F$ is constant. Two guesses are tempting. The classical turning point $E/F$ is the greatest classical distance, so it is too large for a mean. Equal sharing of kinetic and potential energy, as in a harmonic oscillator, gives $E/(2F)$, which is too small. The correct value is

$$
\boxed{\;\langle z\rangle=\frac{2E}{3F}\;}
$$

The turning point overestimates it by one half, and equal sharing underestimates it by one quarter. The virial theorem gives the factor without any wave function, provided that the wall is treated with care.

## The model and its conventions

An electron of constant mass $m$ moves in the region $z>0$ with

$$
H=T+V,\qquad T=-\frac{\hbar^2}{2m}\frac{d^2}{dz^2},\qquad V(z)=Fz,\qquad F>0 .
$$

The hard wall requires $\psi(0)=0$. The positive number $F$ is the size of the force, charge times field; the force itself points towards the wall, because $-V'=-F$.

Two zeros have been chosen. Distance is measured from the wall, and energy from the potential at the wall. If the potential there were $V_0$, then $E$ in the result would have to be replaced by $E-V_0$. In a transistor $E$ is the edge of a subband; the kinetic energy of motion along the interface is not part of it.

Since $V$ grows without limit, every energy eigenstate is bound and decays rapidly at large $z$. The equation is real and its bound levels are not degenerate, so $\psi$ can be taken real, with $\int_0^\infty\psi^2dz=1$. A prime denotes $d/dz$.

## An operator that stretches the state

The virial theorem follows from asking how the energy responds when the wave function is stretched. The operator that generates a stretch about $z=0$ is

$$
K=z\frac{d}{dz}+\frac12 .
$$

The term $\tfrac12$ preserves the normalization to first order. We need the commutator $[H,K]=HK-KH$, and let it act on a smooth function $f$.

For the kinetic part, differentiate $zf'$ twice:

$$
(zf')'=f'+zf'',\qquad (zf')''=2f''+zf''' .
$$

Therefore

$$
TKf=-\frac{\hbar^2}{2m}\left(zf'''+\tfrac52 f''\right),\qquad
KTf=-\frac{\hbar^2}{2m}\left(zf'''+\tfrac12 f''\right).
$$

The third derivatives cancel in the difference, which leaves

$$
[T,K]f=-\frac{\hbar^2}{2m}\,2f''=2Tf .
$$

For the potential part,

$$
[V,K]f=V\left(zf'+\tfrac12 f\right)-z(Vf)'-\tfrac12Vf
=Vzf'-zV'f-zVf'=-zV'f .
$$

Together,

$$
[H,K]=2T-zV' . \tag{1}
$$

This holds for any smooth potential. The constant mass was used in the kinetic part; for a mass that depends on position or energy, that part must be worked out again.

## What happens at the wall

For an eigenstate, $H\psi=E\psi$, we would like to say that the expectation value of $[H,K]$ vanishes. That requires moving $H$ from the right-hand function to the left-hand one, and on a half-line this can produce a boundary term.

Write $\chi=K\psi$. The potential terms are the same on both sides and cancel, so

$$
\langle\psi|H\chi\rangle-\langle H\psi|\chi\rangle
=-\frac{\hbar^2}{2m}\int_0^\infty(\psi\chi''-\psi''\chi)\,dz .
$$

The integrand is a total derivative, since $(\psi\chi'-\psi'\chi)'=\psi\chi''-\psi''\chi$. Hence

$$
\langle\psi|H\chi\rangle-\langle H\psi|\chi\rangle
=-\frac{\hbar^2}{2m}\Big[\psi\chi'-\psi'\chi\Big]_0^\infty . \tag{2}
$$

At infinity everything decays. At the wall $\psi(0)=0$, and also

$$
\chi(0)=0\cdot\psi'(0)+\tfrac12\psi(0)=0 .
$$

Both products vanish. The physical reason is that a stretch about the wall leaves the wall in place: the stretched function still satisfies the boundary condition.

We may now use the eigenvalue equation on both sides:

$$
\langle\psi|[H,K]\psi\rangle
=\langle H\psi|K\psi\rangle-\langle\psi|KH\psi\rangle
=E\langle\psi|K\psi\rangle-E\langle\psi|K\psi\rangle=0 .
$$

With equation (1) this is the virial theorem for a hard wall at the origin:

$$
2\langle T\rangle=\langle zV'\rangle . \tag{3}
$$

## The factor two-thirds

For $V=Fz$ we have $zV'=Fz$, so equation (3) becomes $2\langle T\rangle=F\langle z\rangle$. The energy is the sum of its two parts:

$$
E=\langle T\rangle+\langle V\rangle=\tfrac12F\langle z\rangle+F\langle z\rangle=\tfrac32F\langle z\rangle .
$$

Solving for the distance and then for the kinetic energy gives

$$
\langle z\rangle=\frac{2E}{3F},\qquad \langle T\rangle=\frac E3,\qquad \langle V\rangle=\frac{2E}{3}. \tag{4}
$$

Neither the mass nor the level number appears. They affect the distance through $E$.

The same argument shows where the factor comes from. Let $V=Az^p$ with $A>0$ and $p>0$, still with a wall at $z=0$. Then $zV'=pV$ and $\langle T\rangle=\tfrac p2\langle V\rangle$, so

$$
\langle V\rangle=\frac{2E}{p+2}.
$$

Equal sharing belongs to $p=2$. The linear potential, $p=1$, puts two-thirds of the energy into the potential part.

## The force exerted by the wall

The wall has dropped out of equation (3), yet it must push on the electron, or the electron could not stay in place on average. The push appears if we shift the state instead of stretching it. Put $\chi=\psi'$ in equation (2). This function does not vanish at the wall, and

$$
\langle\psi|H\psi'\rangle-\langle H\psi|\psi'\rangle
=-\frac{\hbar^2}{2m}\Big[\psi\psi''-(\psi')^2\Big]_0^\infty
=-\frac{\hbar^2}{2m}\,\psi'(0)^2 .
$$

The lower limit contributes $-\big(0-\psi'(0)^2\big)=+\psi'(0)^2$ to the bracket. For an eigenstate the left side equals $\langle\psi|[H,d/dz]\psi\rangle$, and $[H,d/dz]=-V'=-F$. Thus

$$
\frac{\hbar^2}{2m}\,\psi'(0)^2=F . \tag{5}
$$

The left side is the mean outward force of the wall, which balances the constant inward force.

This explains why the origin matters. Let $X=z+b$, so that the wall stands at $X=b$. Substituting $z=X-b$ in $2\langle T\rangle=F\langle z\rangle$ gives

$$
2\langle T\rangle=F\langle X\rangle-bF .
$$

The last term is the wall force multiplied by the position of the wall. It vanishes for $b=0$. Leaving it out with another origin would give a wrong distance.

## A second route, and the energy itself

The virial theorem relates $\langle z\rangle$ to $E$ but does not supply $E$. For that, measure distance in a length $\ell$, with $z=\ell s$:

$$
-\frac{\hbar^2}{2m\ell^2}\frac{d^2\psi}{ds^2}+F\ell\,s\,\psi=E\psi .
$$

Choose $\ell$ so that the two coefficients are equal, $\hbar^2/(2m\ell^2)=F\ell$. Then

$$
\ell=\left(\frac{\hbar^2}{2mF}\right)^{1/3},\qquad
\frac{d^2\psi}{ds^2}=(s-a)\psi,\qquad a=\frac{E}{F\ell}.
$$

The decaying solution is the Airy function $\mathrm{Ai}(s-a)$. The wall requires $\mathrm{Ai}(-a)=0$, which selects numbers $a_1<a_2<\dots$, with $a_1=2.338$. The levels are

$$
E_n=a_nF\ell=a_n\left(\frac{\hbar^2}{2m}\right)^{1/3}F^{2/3}. \tag{6}
$$

The power of $F$ gives an independent derivation of the factor. Differentiate $E=\langle\psi|H\psi\rangle$ with respect to $F$ at fixed mass. The function $\partial\psi/\partial F$ vanishes at the wall, so $H$ may be moved across as before, and the terms containing it add up to $E\,\partial\langle\psi|\psi\rangle/\partial F=0$. What remains is $dE/dF=\langle\partial H/\partial F\rangle=\langle z\rangle$. Equation (6) gives $dE/dF=\tfrac23E/F$, in agreement with equation (4).

## States that are not eigenstates

A superposition $\sum_nc_n\psi_ne^{-iE_nt/\hbar}$ of finitely many levels has

$$
\langle z\rangle_t=\sum_n|c_n|^2\langle z\rangle_n
+\sum_{n\ne k}c_n^*c_k\,\langle\psi_n|z|\psi_k\rangle\,e^{i(E_n-E_k)t/\hbar}.
$$

The second sum oscillates, so the two-thirds law need not hold at a given instant. Since the levels are all different, each oscillating term has zero long-time average. The first sum remains, and equation (4) applies to each of its terms:

$$
\overline{\langle z\rangle}=\sum_n|c_n|^2\frac{2E_n}{3F}=\frac{2\langle H\rangle}{3F}.
$$

A classical ball bouncing elastically on a floor obeys the same law. With $u=Fz/E$ its speed is proportional to $\sqrt{1-u}$, and the time spent in an interval is proportional to $du/\sqrt{1-u}$. Putting $w=1-u$,

$$
\overline u=\frac{\int_0^1(1-w)w^{-1/2}dw}{\int_0^1w^{-1/2}dw}=\frac{2-\tfrac23}{2}=\frac23 .
$$

The ball spends more time near the top, where it is slow, so its mean height exceeds half the maximum.

## A silicon channel under SiO2

Take a surface field of 0.50 MV/cm and a mass of $0.92\,m_e$ perpendicular to a (001) surface. These and the material values below are rough typical ones for a silicon channel near threshold. The force is

$$
F=0.50\ \text{MV/cm}\times e=0.050\ \text{eV/nm}.
$$

With $\hbar^2/(2m_e)=0.03810$ eV nm²,

$$
\ell=\left(\frac{0.03810}{0.92\times0.050}\right)^{1/3}\text{nm}=0.939\ \text{nm},\qquad
F\ell=46.96\ \text{meV}.
$$

The lowest subband edge is $E_1=2.338\times46.96$ meV $=109.8$ meV, and

$$
\langle z\rangle=\frac{2\times0.1098}{3\times0.050}\ \text{nm}=1.464\ \text{nm}.
$$

Direct integration over the numerically computed wave function also gives 1.464 nm. The kinetic energy is 36.6 meV and the potential energy 73.2 meV, in the ratio one to two. The turning point lies at 2.20 nm.

The channel density is taken as $5\times10^{11}$ cm⁻², which contributes 0.077 MV/cm, or 7.7 mV/nm, to the surface field. If all these electrons are in the lowest subband, the voltage from the opening section is $7.7\times1.464\approx11$ mV. The turning point would have given 17 mV. With permittivities 11.7 for silicon and 3.9 for the oxide, the same channel charge would produce the same voltage across $1.464\times3.9/11.7=0.49$ nm of additional oxide, beside a real thickness of 3.0 nm.

At the same field, the second subband for the mass $0.92\,m_e$ lies at 192.0 meV with $\langle z\rangle=2.56$ nm. Valleys with the smaller perpendicular mass $0.19\,m_e$ begin at 185.7 meV with 2.48 nm. All of these satisfy equation (4).

An equal superposition of the two lowest subbands for the mass $0.92\,m_e$ shows the restriction to eigenstates. Its mean position swings between 1.40 and 2.63 nm with a period of 50 fs. The time average is 2.01 nm, which is two-thirds of the mean energy, 150.9 meV, divided by $F$.

## How far a real channel departs from the model

A real channel has a finite barrier, a curved potential and several occupied subbands. The table changes one feature at a time and keeps the surface field at 0.50 MV/cm. The letter $F$ always denotes the force at the silicon surface, not counting the image force, which grows without limit there.

| Potential | $E$ (meV) | $\langle z\rangle$ (nm) | $F\langle z\rangle/E$ |
|---|---|---|---|
| Ideal well | 109.8 | 1.464 | 0.667 |
| Finite barrier | 105.5 | 1.377 | 0.653 |
| Charge bending | 105.8 | 1.533 | 0.724 |
| Image term (thick oxide) | 123.0 | 1.555 | 0.632 |

**Finite barrier.** The oxide is given a barrier of 3.1 eV and a mass $m_{ox}=0.5\,m_e$. Inside it the wave function falls off roughly as $e^{\kappa z}$ for $z<0$, with $\kappa=\sqrt{2m_{ox}(U-E)}/\hbar$ and $U$ the barrier height. Continuity of $\psi$ and of $\psi'/m$ gives, on the silicon side,

$$
\psi(0)=\delta\,\psi'(0),\qquad \delta=\frac{m_{ox}}{m\kappa}=0.087\ \text{nm}.
$$

A straight line with this value and slope reaches zero at $z=-\delta$. To leading order the electron therefore sees a hard wall displaced by $\delta$ into the oxide. The potential at that wall is $-F\delta$, so the energy drops by $0.050\times0.087$ eV $=4.3$ meV and the mean distance by 0.087 nm. Both agree with the table. Measured from the displaced wall, the ratio is again two-thirds to this order.

**Charge bending.** Dopant charge ($5.5\times10^{17}$ cm⁻³) and the channel electrons themselves weaken the field with depth. Then $V'\le F$, hence $V\le Fz$, and equation (3) gives

$$
E=\langle V\rangle+\tfrac12\langle zV'\rangle\le\tfrac32F\langle z\rangle .
$$

The ratio must be at least two-thirds. The self-consistent calculation, with all channel electrons in the lowest subband, gives 0.724.

**Image term.** An electron in silicon is repelled by its image in the less polarizable oxide, through a potential $A/z$ with $A>0$. Since $z(A/z)'=-A/z$,

$$
E=F\langle z\rangle+A\langle1/z\rangle+\tfrac12\big(F\langle z\rangle-A\langle1/z\rangle\big)
=\tfrac32F\langle z\rangle+\tfrac12A\langle1/z\rangle .
$$

The ratio is now below two-thirds, and the energy rises by 12% of the ideal value. Both statements are for a thick oxide. With a metal gate only 3.0 nm behind the interface, the image charge in the gate attracts the electron and cancels a large part of this rise, and the ratio need not stay below two-thirds. The table row is therefore a thick-oxide limit, not an estimate for this device.

**Temperature.** At 300 K, in the ideal well, 77% of the electrons occupy the lowest subband and 19% the valleys with the smaller perpendicular mass. Equation (4) is linear in $E$ and contains no mass, so it survives averaging over the populations. The mean subband edge is 127.5 meV and the mean distance 1.70 nm, which is 16% above the value for the lowest subband alone. These figures are for the ideal well. With charge bending included, the upper subbands lie closer to the lowest one, and the mean distance at 300 K rises to about 1.86 nm, or about 14 mV in place of 11 mV.

**Leakage.** The oxide field is 1.5 MV/cm, well below a rough breakdown field of 10 MV/cm. The semiclassical tunnelling factor is $e^{-36}$. With one attempt per classical bounce of 43 fs, the escape time is of the order of 100 s. This estimate exceeds the bounce time by about fifteen powers of ten. It depends strongly on the uncertain oxide mass: $0.42\,m_e$ gives about 20 s and $0.3\,m_e$ about 0.1 s. Even the shortest of these exceeds the bounce time by twelve powers of ten, which justifies treating the state as bound.

These shifts were calculated separately and need not add. Exchange, correlation, interface roughness and the nonparabolicity of the silicon band are left out of all of them. With a typical nonparabolicity of about 0.5 eV⁻¹, the last of these alone shortens $\langle z\rangle$ by about 2% for the lowest subband and 3% for the valleys with the smaller perpendicular mass, and lowers the ratio to about 0.66. The digits quoted above therefore belong to the model, not to real silicon. The chosen density is also low for a transistor that is switched on. At $10^{13}$ cm⁻², twenty times higher, the channel charge alone would contribute about 1.5 MV/cm to the surface field. Most of the field would then disappear across the electron layer itself, and a linear potential with the surface force would be a poor model. Equation (3) still holds there for a hard wall and constant mass, but the actual $V'$ must be used. The same applies to a thin film or fin, with one addition: a second wall within reach of the electron exerts a force at a nonzero $z$, and its term must be kept in the virial balance.

The full set of values is in the numerical output below.

## Numbers as computed

```
surface field: 0.50 MV/cm
force F: 0.050 eV/nm
confinement mass, lowest valleys: 0.92 m_e
confinement mass, other valleys: 0.19 m_e
hbar^2/(2 m_e): 0.03810 eV nm^2
length l: 0.9391 nm
energy unit F l: 46.96 meV
first Airy number a_1: 2.33811
subband edge E_1: 109.79 meV
turning point E_1/F: 2.1958 nm
2 E_1/(3 F): 1.4638 nm
<z> from wave function: 1.4638 nm
kinetic energy: 36.60 meV
potential energy F<z>: 73.19 meV
second subband edge E_2: 191.95 meV
second subband <z>: 2.5594 nm
other valleys, lowest edge: 185.74 meV
other valleys, lowest <z>: 2.4765 nm
classical time-averaged height/top: 0.66667
superposition 1+2, beat period: 50.33 fs
superposition, smallest <z>: 1.398 nm
superposition, largest <z>: 2.625 nm
superposition, time mean <z>: 2.012 nm
SiO2 barrier: 3.1 eV, mass 0.5 m_e
SiO2 thickness: 3.0 nm
permittivities Si, SiO2: 11.7, 3.9
channel density: 5.0e+11 cm^-2
doping: 5.5e+17 cm^-3
ideal well: E 109.8 meV, <z> 1.464 nm, F<z>/E 0.6667
finite barrier: E 105.5 meV, <z> 1.377 nm, F<z>/E 0.6527
charge bending: E 105.8 meV, <z> 1.533 nm, F<z>/E 0.7240
image term: E 123.0 meV, <z> 1.555 nm, F<z>/E 0.6323
probability in oxide: 0.069 %
effective wall shift: 0.0867 nm
channel-charge part of field: 0.077 MV/cm
depletion width: 49.7 nm
total band bending: 1.06 eV
temperature: 300 K, kT 25.85 meV
Fermi level minus E_1: -59.8 meV
share in lowest subband: 77.4 %
share in other valleys: 19.0 %
population mean of E: 127.5 meV
population mean of z: 1.700 nm
oxide field: 1.50 MV/cm
rough oxide breakdown field: 10 MV/cm
WKB tunnelling exponent: 36.1
classical bounce time: 42.9 fs
rough escape time: 2e+02 s
```
